**EOM-MBPT2 and P-EOM-MBPT2 tested against explicit determinant operators**

With H(λ) = F + λV, the program tests that first-order doubles amplitudes t fix the singles (S) and doubles (D) blocks of the EOM-CCSD matrix through λ². P-EOM-MBPT2 replaces the DD block by orbital-energy differences. For water in STO-3G, the program asserts that the derived spin-orbital equations reproduce the matrix built from exp(-T2) H exp(T2) in the space of all 1001 determinants; the largest difference is 1.0e-09 eV. It also asserts agreement of the Hartree-Fock, CCSD and full CI ground-state energies with PySCF, and of the folded singles equation with the partitioned matrix. Halving λ shows that EOM-CCSD and EOM-MBPT2 differ at third order in every block, and at second order in the DS block if the disconnected term is kept. Errors against full CI start at third order for the two tested singly excited singlets in both methods; for the tested double excitation they start at second order in EOM-MBPT2 and first order in P-EOM-MBPT2. Over five low-lying states in STO-3G the mean absolute deviations from full CI are 0.253 eV for P-EOM-MBPT2, 0.258 eV for EOM-MBPT2 and 0.017 eV for EOM-CCSD. The near tie of the first two is specific to this minimal basis: in cc-pVDZ, which this program does not run, their mean absolute deviations from EOM-CCSD over five low-lying states are about 0.26 eV for P-EOM-MBPT2 and 0.09 eV for EOM-MBPT2.

## Program and output

```python
# Result under test: the EOM-CCSD matrix in singles (S) and doubles (D) is, through
# second order in the fluctuation potential V, fixed by first-order doubles amplitudes
# (EOM-MBPT2).  Replacing its DD block by orbital-energy differences gives P-EOM-MBPT2.
# H(lam) = F + lam*V; t[i,j,a,b] = first-order amplitudes; i,j,k,l,m,n occupied,
# a,b,c,d,e,f virtual spin orbitals; V[p,q,r,s] = <pq||rs>; D = zeroth-order energies.
# Reference data: explicit operators in the space of all determinants (full CI).
import itertools
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo, fci, cc

EV = physical_constants["Hartree energy in eV"][0]
es = np.einsum
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
x, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (x, 0, z)], ["H", (-x, 0, z)]],
            basis="sto-3g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-13, 1e-9, 200
mf.kernel()
C = mf.mo_coeff
nmo = C.shape[1]
n, o = 2 * nmo, mol.nelectron
O, U = slice(0, o), slice(o, n)

# Spin-orbital integrals, alpha and beta interleaved
sp, spin = np.arange(n) // 2, np.arange(n) % 2
same = (spin[:, None] == spin[None, :]).astype(float)
h1 = (C.T @ mf.get_hcore() @ C)[np.ix_(sp, sp)] * same
g = ao2mo.restore(1, ao2mo.kernel(mol, C), nmo)
chem = g[np.ix_(sp, sp, sp, sp)] * same[:, :, None, None] * same[None, None]
phys = chem.transpose(0, 2, 1, 3)
V = phys - phys.transpose(0, 1, 3, 2)
fock = h1 + es("pkqk->pq", V[:, O, :, O])
eps = np.diag(fock).copy()
assert abs(fock - np.diag(eps)).max() < 1e-7

# Determinants and the one-electron replacement operators p^+ q
dets = [sum(1 << p for p in c) for c in itertools.combinations(range(n), o)]
where = {d: k for k, d in enumerate(dets)}
N = len(dets)
hops = []
for col, d in enumerate(dets):
    for q in range(n):
        if not d >> q & 1:
            continue
        for p in range(n):
            if p == q:
                hops.append((col, col, p * n + q, 1.0))
            elif not d >> p & 1:
                lo, hi = min(p, q), max(p, q)
                between = ((1 << hi) - 1) ^ ((1 << (lo + 1)) - 1)
                sign = -1.0 if bin(d & between).count("1") % 2 else 1.0
                hops.append((where[d ^ (1 << q) ^ (1 << p)], col, p * n + q, sign))
hops = np.array(hops)
hr, hc, hk = hops[:, :3].astype(int).T
hs = hops[:, 3]


def one_body(A):
    return sparse.csr_matrix((hs * A.ravel()[hk], (hr, hc)), shape=(N, N))


E = {}
for pq in range(n * n):
    m = hk == pq
    E[pq] = sparse.csr_matrix((hs[m], (hr[m], hc[m])), shape=(N, N))
Hs = one_body(h1 - 0.5 * es("pqqs->ps", chem))
for p in range(n):
    for q in range(n):
        if spin[p] == spin[q]:
            Hs = Hs + 0.5 * (E[p * n + q] @ one_body(chem[p, q]))
H = Hs.toarray()
e_ref = H[0, 0]
assert abs(H - H.T).max() < 1e-9
assert abs(e_ref + mol.energy_nuc() - mf.e_tot) < 1e-8
H -= e_ref * np.eye(N)
h0diag = np.array([sum(eps[p] for p in range(n) if d >> p & 1) for d in dets])
H0 = np.diag(h0diag - h0diag[0])


def ham(lam):
    return H0 + lam * (H - H0)


# Excitation operators K_l and the basis K_l|0>
singles = [(i, a) for i in range(o) for a in range(o, n)]
doubles = [(i, j, a, b) for i, j in itertools.combinations(range(o), 2)
           for a, b in itertools.combinations(range(o, n), 2)]
labels = singles + doubles
index = {lab: k for k, lab in enumerate(labels)}
nS, nX = len(singles), len(labels)
kr, kc, kk, kv = [], [], [], []
for k, lab in enumerate(labels):
    if k < nS:
        K = E[lab[1] * n + lab[0]].tocoo()
    else:
        K = (E[lab[2] * n + lab[0]] @ E[lab[3] * n + lab[1]]).tocoo()
    kr.append(K.row)
    kc.append(K.col)
    kv.append(K.data)
    kk.append(np.full(K.nnz, k))
kr, kc, kk, kv = map(np.concatenate, (kr, kc, kk, kv))
B = np.zeros((N, nX))
m = kc == 0
B[kr[m], kk[m]] = kv[m]
ref = np.zeros(N)
ref[0] = 1.0
D = np.array([sum(eps[list(l[len(l) // 2:])]) - sum(eps[list(l[:len(l) // 2])])
              for l in labels])


def exp_apply(T, y, sign):
    total, term = y.copy(), y
    for k in range(1, n - o + 1):        # T is nilpotent: at most n-o excitations
        term = sign * (T @ term) / k
        total = total + term
    return total


def hbar_apply(Hm, amp, y):
    T = sparse.csr_matrix((kv * amp[kk], (kr, kc)), shape=(N, N))
    return exp_apply(T, Hm @ exp_apply(T, y, 1), -1)


def determinant_eom(Hm, amp):
    """<k|[Hbar,K_l]|0>, the disconnected remainder, and <0|Hbar|0>."""
    h0 = hbar_apply(Hm, amp, ref)
    disc = sparse.coo_matrix((kv * h0[kc], (kr, kk)), shape=(N, nX)).toarray()
    disc = B.T @ disc
    mat = B.T @ hbar_apply(Hm, amp, B) - disc
    return mat, disc - h0[0] * np.eye(nX), h0[0]


def solve_ccsd(lam, start):
    Hm, amp = ham(lam), lam * start
    for _ in range(400):
        res = B.T @ hbar_apply(Hm, amp, ref)
        if abs(res).max() < 1e-12:
            return amp
        amp = amp - res / D
    raise AssertionError("CCSD not converged")


# Derived working equations
oovv, ooov, oovo = V[O, O, U, U], V[O, O, O, U], V[O, O, U, O]
vovv, ovvv = V[U, O, U, U], V[O, U, U, U]


def formula_matrix(t):
    Fv = np.diag(eps[U]) - 0.5 * es("mnef,mnaf->ae", oovv, t)
    Fo = np.diag(eps[O]) + 0.5 * es("mnef,inef->mi", oovv, t)
    Wring = V[O, U, U, O] + es("mnef,jnbf->mbej", oovv, t)
    Woooo = V[O, O, O, O] + 0.5 * es("mnef,ijef->mnij", oovv, t)
    Wvvvv = V[U, U, U, U] + 0.5 * es("mnab,mnef->abef", t, oovv)
    y = es("kbce,jkac->abej", ovvv, t)
    Wvvvo = (V[U, U, U, O] + 0.5 * es("klej,klab->abej", oovo, t)
             - y + y.transpose(1, 0, 2, 3))
    y = es("kmcj,ikbc->mbij", oovo, t)
    Wovoo = (V[O, U, O, O] + 0.5 * es("mbcd,ijcd->mbij", ovvv, t)
             - y + y.transpose(0, 1, 3, 2))
    M = np.zeros((nX, nX))
    si, sa = np.array(singles).T
    di, dj, da, db = np.array(doubles).T
    for col, lab in enumerate(labels):
        r1, r2 = np.zeros((o, n - o)), np.zeros((o, o, n - o, n - o))
        if col < nS:
            r1[lab[0], lab[1] - o] = 1
        else:
            i, j, a, b = lab[0], lab[1], lab[2] - o, lab[3] - o
            r2[i, j, a, b] = r2[j, i, b, a] = 1
            r2[j, i, a, b] = r2[i, j, b, a] = -1
        s1 = (es("ae,ie->ia", Fv, r1) - es("mi,ma->ia", Fo, r1)
              + es("maei,me->ia", Wring, r1)
              + 0.5 * es("amef,imef->ia", vovv, r2)
              - 0.5 * es("mnie,mnae->ia", ooov, r2))
        Gv = es("bmce,me->bc", vovv, r1) - 0.5 * es("klcd,klbd->bc", oovv, r2)
        Go = es("kmje,me->kj", ooov, r1) + 0.5 * es("klcd,jlcd->kj", oovv, r2)
        pab = (es("be,ijae->ijab", Fv, r2) + es("bc,ijac->ijab", Gv, t)
               - es("mbij,ma->ijab", Wovoo, r1))
        pij = (es("abej,ie->ijab", Wvvvo, r1) - es("mj,imab->ijab", Fo, r2)
               - es("kj,ikab->ijab", Go, t))
        ring = es("mbej,imae->ijab", Wring, r2)
        pab = pab + ring - ring.transpose(1, 0, 2, 3)
        s2 = (pab - pab.transpose(0, 1, 3, 2) + pij - pij.transpose(1, 0, 2, 3)
              + 0.5 * es("abef,ijef->ijab", Wvvvv, r2)
              + 0.5 * es("mnij,mnab->ijab", Woooo, r2))
        M[:nS, col] = s1[si, sa - o]
        M[nS:, col] = s2[di, dj, da - o, db - o]
    return M


eo, ev = eps[O], eps[U]
den = (eo[:, None, None, None] + eo[None, :, None, None]
       - ev[None, None, :, None] - ev[None, None, None, :])
t = V[U, U, O, O].transpose(2, 3, 0, 1) / den
t_vec = np.zeros(nX)
for k, (i, j, a, b) in enumerate(doubles):
    t_vec[nS + k] = t[i, j, a - o, b - o]

M_bare = formula_matrix(np.zeros_like(t))
M_full = formula_matrix(t)
M_det, X_disc, e_mp2 = determinant_eom(H, t_vec)
formula_error = abs(M_full - M_det).max()
assert formula_error < 1e-7
assert abs(e_mp2 - 0.25 * es("ijab,ijab->", oovv, t)) < 1e-9
M_zero = np.diag(D)
S, DB = slice(0, nS), slice(nS, nX)


def eom_mbpt2(lam):
    return M_zero + lam * (M_bare - M_zero) + lam**2 * (M_full - M_bare)


def partitioned(lam, dress_ds=True):
    P = eom_mbpt2(lam)
    P[DB, DB] = M_zero[DB, DB]
    if not dress_ds:
        P[DB, S] = lam * M_bare[DB, S]
    return P


def cis(lam):
    P = M_zero.copy()
    P[S, S] += lam * (M_bare - M_zero)[S, S]
    return P


# Eigenstates in the sector with zero spin projection
sel = np.array([k for k, l in enumerate(labels)
                if sum(spin[list(l[:len(l) // 2])]) == sum(spin[list(l[len(l) // 2:])])])
dz = np.array([k for k, d in enumerate(dets)
               if sum(spin[p] for p in range(n) if d >> p & 1) == o // 2])
Bz = B[np.ix_(dz, sel)]


def root(M, target):
    w, vec = np.linalg.eig(M[np.ix_(sel, sel)])
    k = np.argmax(abs(target[sel] @ vec))
    assert abs(w[k].imag) < 1e-8
    return w[k].real


def fci_root(lam, target):
    w, vec = np.linalg.eigh(ham(lam)[np.ix_(dz, dz)])
    weight = (target[sel] @ (Bz.T @ vec))**2
    k = np.argmax(weight)
    return w[k] - w[0], weight[k]


e_fci = np.linalg.eigvalsh(H[np.ix_(dz, dz)])[0]
assert abs(e_fci + mf.e_tot - fci.FCI(mf).kernel()[0]) < 1e-7
t_cc = solve_ccsd(1.0, t_vec)
M_cc, _, e_cc = determinant_eom(H, t_cc)
mycc = cc.CCSD(mf)
mycc.conv_tol, mycc.conv_tol_normt = 1e-10, 1e-8
mycc.kernel()
assert abs(e_cc - mycc.e_corr) < 1e-7

print(f"O-H distance: {bond:.2f} angstrom; H-O-H angle: {angle:.1f} degrees")
print(f"spin orbitals: {o} occupied, {n - o} virtual; determinants: {N}")
print(f"spin-orbital singles: {nS}, doubles: {len(doubles)}")
print(f"singles and doubles with zero spin projection: {len(sel)}")
print(f"HOMO energy: {eps[o - 1] * EV:.3f} eV; LUMO energy: {eps[o] * EV:.3f} eV")
print(f"Hartree-Fock total energy: {mf.e_tot * EV:.3f} eV")
print(f"correlation energy MP2: {e_mp2 * EV:.4f} eV")
print(f"correlation energy CCSD: {e_cc * EV:.4f} eV")
print(f"correlation energy full CI: {e_fci * EV:.4f} eV")
print(f"largest formula-determinant matrix difference: {formula_error * EV:.1e} eV")

# Excitation energies: states are followed by overlap with CIS vectors
sS = sel[sel < nS]
w_cis, v_cis = np.linalg.eigh(M_bare[np.ix_(sS, sS)])
flip = [list(sS).index(index[(labels[k][0] ^ 1, labels[k][1] ^ 1)]) for k in sS]
chosen = {"singlet": [], "triplet": []}
for k in range(len(sS)):
    parity = v_cis[:, k] @ v_cis[flip, k]
    assert abs(abs(parity) - 1) < 1e-6
    chosen["singlet" if parity > 0 else "triplet"].append(k)
print("excitation energies in eV; orbitals numbered from 1; w = full-CI weight of CIS state")
print("state: CIS | P-EOM-MBPT2 | EOM-MBPT2 | EOM-CCSD | full CI | w")
table = []
for name, count in (("singlet", 3), ("triplet", 2)):
    for num, k in enumerate(chosen[name][:count], 1):
        target = np.zeros(nX)
        target[sS] = v_cis[:, k]
        exact, weight = fci_root(1.0, target)
        row = [w_cis[k], root(partitioned(1.0), target), root(eom_mbpt2(1.0), target),
               root(M_cc, target), exact]
        table.append(row)
        i, a = labels[sS[np.argmax(abs(v_cis[:, k]))]]
        print(f"{name} {num} ({i // 2 + 1}->{a // 2 + 1}): "
              + " | ".join(f"{e * EV:.3f}" for e in row) + f" | {weight:.3f}")
        if name == "singlet" and num == 1:
            first_target, first_row = target, row
table = np.array(table)
mad = abs(table[:, :4] - table[:, 4:]).mean(axis=0) * EV
for name, value in zip(("CIS", "P-EOM-MBPT2", "EOM-MBPT2", "EOM-CCSD"), mad):
    print(f"mean absolute deviation from full CI, {name}: {value:.3f} eV")

# Folded, energy-dependent singles equation
P = partitioned(1.0)
sD = sel[sel >= nS]
omega = first_row[0]
for cycle in range(1, 101):
    eff = P[np.ix_(sS, sS)] + (P[np.ix_(sS, sD)] / (omega - D[sD])) @ P[np.ix_(sD, sS)]
    w, vec = np.linalg.eig(eff)
    new = w[np.argmax(abs(first_target[sS] @ vec))].real
    change, omega = abs(new - omega), new
    if cycle <= 3:
        print(f"folded equation, singlet 1, cycle {cycle}: {omega * EV:.5f} eV")
    if change < 1e-11:
        break
assert abs(omega - first_row[1]) < 1e-9
print(f"folded equation converged in {cycle} cycles: {omega * EV:.5f} eV")
shift = first_row[1] - root(partitioned(1.0, False), first_target)
print(f"effect of T2 in the DS block on P-EOM-MBPT2 singlet 1: {shift * EV:.4f} eV")

# Perturbation orders from halving lam
lam = 0.008
pair = (lam, lam / 2)
print(f"coupling strengths for the order tests: {pair[0]:.3f} and {pair[1]:.3f}")


def order(errors):
    return np.log2(abs(errors[0] / errors[1]))


cc_mats = [determinant_eom(ham(s), solve_ccsd(s, t_vec))[0] for s in pair]
for name, rows, cols in (("SS", S, S), ("SD", S, DB), ("DS", DB, S), ("DD", DB, DB)):
    p = order([np.linalg.norm((Mc - eom_mbpt2(s))[rows, cols])
               for s, Mc in zip(pair, cc_mats)])
    print(f"order of EOM-CCSD minus EOM-MBPT2, {name} block: {p:.3f}")
    assert abs(p - 3) < 0.2
p = order([np.linalg.norm((Mc - eom_mbpt2(s) - s**2 * X_disc)[DB, S])
           for s, Mc in zip(pair, cc_mats)])
print(f"same for DS block with disconnected term kept: {p:.3f}")
assert abs(p - 2) < 0.2


def singlet_target(i, a):
    vec = np.zeros(nX)
    for s in (0, 1):
        vec[index[(2 * i + s, 2 * a + s)]] = np.sqrt(0.5)
    return vec


homo = o // 2 - 1
double_target = np.zeros(nX)
double_target[index[(o - 2, o - 1, o, o + 1)]] = 1.0
cases = [(f"singlet {homo + 1}->{homo + 2}", singlet_target(homo, homo + 1), (2, 3, 3, 3)),
         (f"singlet {homo}->{homo + 2}", singlet_target(homo - 1, homo + 1), (2, 3, 3, 3)),
         (f"double ({homo + 1})^2->({homo + 2})^2", double_target, (None, 1, 2, 2))]
for name, target, expected in cases:
    exact = [fci_root(s, target)[0] for s in pair]
    sets = (("CIS", [cis(s) for s in pair]),
            ("P-EOM-MBPT2", [partitioned(s) for s in pair]),
            ("EOM-MBPT2", [eom_mbpt2(s) for s in pair]), ("EOM-CCSD", cc_mats))
    out = []
    for (method, mats), want in zip(sets, expected):
        if want is None:
            continue
        p = order([root(Mm, target) - e for Mm, e in zip(mats, exact)])
        out.append(f"{method} {p:.3f}")
        assert abs(p - want) < 0.25, (name, method, p)
    print(f"order of error against full CI, {name}: " + ", ".join(out))
target = cases[0][1]
p = order([root(partitioned(s), target) - root(partitioned(s, False), target)
           for s in pair])
print(f"order at which T2 in the DS block acts on the first singlet: {p:.3f}")
assert abs(p - 3) < 0.2
print("all tests passed")
```

Output:

```
O-H distance: 0.96 angstrom; H-O-H angle: 104.5 degrees
spin orbitals: 10 occupied, 4 virtual; determinants: 1001
spin-orbital singles: 40, doubles: 270
singles and doubles with zero spin projection: 140
HOMO energy: -10.642 eV; LUMO energy: 16.406 eV
Hartree-Fock total energy: -2039.856 eV
correlation energy MP2: -0.9721 eV
correlation energy CCSD: -1.3529 eV
correlation energy full CI: -1.3561 eV
largest formula-determinant matrix difference: 1.0e-09 eV
excitation energies in eV; orbitals numbered from 1; w = full-CI weight of CIS state
state: CIS | P-EOM-MBPT2 | EOM-MBPT2 | EOM-CCSD | full CI | w
singlet 1 (5->6): 13.124 | 12.801 | 12.126 | 12.360 | 12.388 | 0.940
singlet 2 (5->7): 15.077 | 15.028 | 14.440 | 14.662 | 14.653 | 0.943
singlet 3 (4->6): 16.716 | 16.494 | 15.910 | 16.233 | 16.220 | 0.943
triplet 1 (5->6): 11.027 | 10.966 | 10.501 | 10.738 | 10.768 | 0.955
triplet 2 (4->6): 13.320 | 13.577 | 13.345 | 13.576 | 13.583 | 0.972
mean absolute deviation from full CI, CIS: 0.435 eV
mean absolute deviation from full CI, P-EOM-MBPT2: 0.253 eV
mean absolute deviation from full CI, EOM-MBPT2: 0.258 eV
mean absolute deviation from full CI, EOM-CCSD: 0.017 eV
folded equation, singlet 1, cycle 1: 12.79581 eV
folded equation, singlet 1, cycle 2: 12.80081 eV
folded equation, singlet 1, cycle 3: 12.80073 eV
folded equation converged in 6 cycles: 12.80073 eV
effect of T2 in the DS block on P-EOM-MBPT2 singlet 1: 0.0134 eV
coupling strengths for the order tests: 0.008 and 0.004
order of EOM-CCSD minus EOM-MBPT2, SS block: 3.002
order of EOM-CCSD minus EOM-MBPT2, SD block: 3.003
order of EOM-CCSD minus EOM-MBPT2, DS block: 3.002
order of EOM-CCSD minus EOM-MBPT2, DD block: 3.002
same for DS block with disconnected term kept: 1.999
order of error against full CI, singlet 5->6: CIS 2.001, P-EOM-MBPT2 2.999, EOM-MBPT2 3.002, EOM-CCSD 3.000
order of error against full CI, singlet 4->6: CIS 1.999, P-EOM-MBPT2 2.999, EOM-MBPT2 3.004, EOM-CCSD 3.012
order of error against full CI, double (5)^2->(6)^2: P-EOM-MBPT2 1.001, EOM-MBPT2 2.003, EOM-CCSD 2.003
order at which T2 in the DS block acts on the first singlet: 2.998
all tests passed
```
